\section*{Hydrogen as donor or compensating centre: why ZnO differs from silicon}

\section{The sign of hydrogen in an electron count}

To compute the electron density of an n-type oxide film from its donor and hydrogen contents, one must decide whether the hydrogen density is added to the donor density or subtracted from it. In silicon, isolated interstitial hydrogen is subtracted: it takes up electrons in n-type material and gives them up in p-type material. Carrying this rule over to ZnO gives the wrong sign for n-type films.

The rule to be tested is that interstitial hydrogen counteracts the prevailing doping in every semiconductor. One host in which it fails is enough to refute it. Two model hosts, A and B, are compared below. They have the same gap, band masses and dielectric constant, and differ in the position of the hydrogen levels, which all lie 1.2 eV higher in B. Their round parameters are not those of silicon or ZnO, but the level at which the preferred charge changes from $+$ to $-$ lies inside the gap in A, as in silicon, and above the conduction-band minimum (CBM) in B, as first-principles calculations find for ZnO. These two placements are taken as input; their consequences are derived.

\section{The counter-example}

\subsection{Formation-energy lines}

Let $E_F$ be the Fermi level measured from the valence-band maximum (VBM), which lies at $E_v$ on the scale of the total energies. Forming hydrogen in charge state $q$ takes one hydrogen atom from a reservoir at chemical potential $\mu_H$ and delivers $q$ electrons to a reservoir at energy $E_v+E_F$. The formation energy is therefore
\begin{equation}
F_q=E_{\rm tot}(q)-E_{\rm bulk}-\mu_H+q(E_v+E_F)+\Delta_q
   =A_q+qE_F ,
\end{equation}
where $\Delta_q$ corrects for the finite simulation cell and $A_q$ collects everything independent of $E_F$. The slope of each line is the charge. Equating the lines in pairs gives the levels:
\begin{align}
A_++E_F=A_0 &\;\Rightarrow\; \varepsilon(+/0)=A_0-A_+,\\
A_0=A_--E_F &\;\Rightarrow\; \varepsilon(0/-)=A_--A_0,\\
A_++E_F=A_--E_F &\;\Rightarrow\; \varepsilon(+/-)=\tfrac12(A_--A_+).
\end{align}
Since $\mu_H$ enters every $A_q$ equally, it cancels from all three levels. Below, $\varepsilon$ without an argument means $\varepsilon(+/-)$.

Compact neutral hydrogen is lowest when $A_0\le A_++E_F$ and $A_0\le A_--E_F$, that is, for $\varepsilon(+/0)\le E_F\le\varepsilon(0/-)$. The width of this window is
\begin{equation}
U=\varepsilon(0/-)-\varepsilon(+/0)=A_++A_--2A_0 .
\end{equation}
For $U<0$ there is no such window, and the lowest line passes directly from H$^+$ to H$^-$ at $\varepsilon$.

Both hosts have a gap $E_g=2.0$ eV. In host A, $(A_+,A_0,A_-)=(0.5,2.0,2.9)$ eV, so $\varepsilon=(2.9-0.5)/2=1.20$ eV, inside the gap. In host B the values are $(0.5,3.2,5.3)$ eV, so $\varepsilon=(5.3-0.5)/2=2.40$ eV, which is 0.40 eV above the CBM. In both, $U=-0.60$ eV.

At the CBM of host A, H$^-$ costs $2.9-2.0=0.90$ eV and H$^+$ costs $0.5+2.0=2.50$ eV, so H$^-$ is preferred. At the CBM of host B, H$^-$ costs 3.30 eV and H$^+$ still costs 2.50 eV. The H$^+$ line is the lowest of the three across the whole gap of host B.

\subsection{The electron bound to H$^+$}

These three lines describe compact states. H$^+$ can also hold an electron in a wide orbit drawn from the conduction band. With effective mass $m$ and dielectric constant $\kappa$, the radial function $u(r)$ of an s state obeys, in atomic units,
\begin{equation}
-\frac{1}{2m}u''-\frac{1}{\kappa r}u=Eu .
\end{equation}
Inserting $u=re^{-r/a}$, for which $u''=(-2/a+r/a^2)e^{-r/a}$, gives
\begin{equation}
\left(\frac{1}{ma}-\frac1\kappa\right)e^{-r/a}
-\frac{1}{2ma^2}\,re^{-r/a}=E\,re^{-r/a}.
\end{equation}
The first term must vanish, so $a=\kappa/m$. The second gives $E=-1/(2ma^2)$, and the binding energy is
\begin{equation}
E_b=\frac{m}{2\kappa^2}.
\end{equation}
This solution has no node and is the ground state. For $m=0.3$ and $\kappa=10$, $E_b=0.041$ eV and $a=17.6$ \AA.

To form this state from H$^+$, an electron leaves the reservoir at $E_F$ and enters a level at $E_g-E_b$. Its formation energy is
\begin{equation}
F_D=(A_++E_F)-E_F+(E_g-E_b)=A_++E_g-E_b .
\end{equation}
When band electrons are too few to screen the attraction, as at low temperature, it lies below $F_+$ in the top 0.041 eV of the gap. At 300 K a Fermi level in that range implies $8\times10^{17}$ to $3\times10^{18}$ electrons per cm$^3$; linear screening then lowers the binding to between 0.016 and 0.005 eV and narrows the range to about 0.006 eV. In host B the bound-electron state is the lowest of these four states there, but the centre remains a shallow donor whose electron has not been released. In host A, H$^-$ is lower still and remains the preferred state.

The unscreened attraction can also hold two band electrons, as in the free H$^-$ ion. Their total binding is about $1.055E_b=0.043$ eV, so this wide negative state has formation energy $A_++2E_g-0.043\ \text{eV}-E_F$ and crosses $F_+$ about 0.02 eV below the CBM. It is left out below. It is negligible in all worked cases, but statements about the whole gap exclude this top 0.02 eV, where it can make the mean hydrogen charge negative.

\subsection{Electrons in n-type material}

Let $N$ be the density of ionized donors minus that of ionized acceptors, and $N_H$ the hydrogen density, held fixed while its charge states equilibrate. Hydrogen--dopant pairs, H$_2$, substitutional hydrogen, excited donor orbits and the wide two-electron state are left out, and $N$ is held fixed. With mean hydrogen charge $\bar q$, electron density $n$ and hole density $p$, neutrality requires
\begin{equation}
p-n+N+N_H\bar q=0. \label{neutral}
\end{equation}

For a parabolic band, counting both spins gives $k^2dk/\pi^2$ states per volume. With $k=\sqrt{2mE}$ this becomes $\sqrt2\,m^{3/2}\sqrt E\,dE/\pi^2$, where $E$ is measured from the CBM. If $E_F$ lies several $k_BT$ below the CBM, the occupation is $e^{(E_F-E_g-E)/k_BT}$. Using $\int_0^\infty\sqrt E\,e^{-E/k_BT}dE=\tfrac{\sqrt\pi}{2}(k_BT)^{3/2}$,
\begin{equation}
n=N_ce^{(E_F-E_g)/k_BT},\qquad
N_c=2\left(\frac{mk_BT}{2\pi}\right)^{3/2}. \label{n}
\end{equation}
At 300 K, $k_BT=0.02585$ eV and $N_c=4.12\times10^{-6}$ \AA$^{-3}$. For $N=10^{-8}$ \AA$^{-3}$ ($10^{16}$ cm$^{-3}$) without hydrogen, $E_F=2.0+0.02585\ln(10^{-8}/4.12\times10^{-6})=1.844$ eV.

Now add $N_H=0.5\times10^{-8}$ \AA$^{-3}$. In host A, at the initial Fermi level, $F_-=2.9-1.844=1.056$ eV and $F_+=0.5+1.844=2.344$ eV. Hydrogen is H$^-$, each centre removes one electron, and
\begin{equation}
n=N-N_H=0.5\times10^{-8}\ \text{\AA}^{-3}.
\end{equation}

In host B, $F_+$ is again 2.344 eV, but $F_-=5.3-1.844=3.456$ eV, and compact neutral hydrogen costs 3.2 eV. Only H$^+$ and its bound-electron state matter. The latter has two spin orientations, so its population relative to H$^+$ is
\begin{equation}
2e^{-(F_D-F_+)/k_BT}=2e^{(E_F-E_g+E_b)/k_BT}
=\frac{n}{n_1},\qquad n_1=\frac{N_c}{2}e^{-E_b/k_BT},
\end{equation}
where Eq.~(\ref{n}) replaced $e^{(E_F-E_g)/k_BT}$ by $n/N_c$. The charged fraction is $1/(1+n/n_1)=n_1/(n+n_1)$. With $p$ negligible, neutrality becomes
\begin{equation}
n=N+N_H\frac{n_1}{n+n_1}.
\end{equation}
Multiplying by $n+n_1$ and collecting terms gives
\begin{equation}
n^2+(n_1-N)n-n_1(N+N_H)=0. \label{quad}
\end{equation}
In units of $10^{-8}$ \AA$^{-3}$, $n_1=42.51$, $N=1$ and $N_H=0.5$. The positive root is
\begin{equation}
n=\tfrac12\left[-41.51+\sqrt{41.51^2+4(42.51)(1.5)}\right]=1.48 .
\end{equation}
Hydrogen has raised the electron density from $1.00\times10^{16}$ to $1.48\times10^{16}$ cm$^{-3}$. The same dose lowered it to $0.50\times10^{16}$ cm$^{-3}$ in host A. With the level placed above the CBM, as calculated for ZnO, the rule fails. The shortfall from 1.50 is the 3\% of hydrogen centres that keep their electron in the lowest orbit; its size depends on what is left out. Counting all bound levels of the screened attraction gives about 1.42; removing the matching loss of band states (Planck--Larkin sum) gives 1.49; letting dopants with the same binding de-ionize gives 1.47. The last digit of 1.48 is therefore not firm, but the sign is.

\subsection{Holes in p-type material}

With $N=-10^{-8}$ \AA$^{-3}$ and a hole mass of 0.6, the Fermi level without hydrogen is 0.183 eV in both hosts. There $F_+=0.683$ eV is far below the other formation energies, so $\bar q=1$. Neutrality with negligible $n$ gives $p=|N|-N_H=0.5\times10^{-8}$ \AA$^{-3}$ in both. Hydrogen in host B is thus a donor in either type of material: it reinforces n-type doping and compensates p-type doping.

\section{The general statement and its proof}

\textbf{Statement.} Let isolated hydrogen have the charge states $+$ and $-$ with equal degeneracy, and any number of neutral states. At fixed temperature, $N$ and $N_H>0$, hydrogen moves the Fermi level from its hydrogen-free value $E_0$ towards $\varepsilon(+/-)$ without reaching or crossing it. If $E_0=\varepsilon(+/-)$, the Fermi level stays there.

\textbf{Proof.} Give state $i$ the weight $w_i=g_ie^{-F_i/k_BT}$, with degeneracy $g_i$, and let $Z=\sum_iw_i$. Then $\bar q=\sum_iq_iw_i/Z$. Neutral states contribute to $Z$ but not to the numerator, so with $g_+=g_-$ the sign of $\bar q$ is that of $e^{-F_+/k_BT}-e^{-F_-/k_BT}$, which is the sign of
\begin{equation}
F_--F_+=A_--A_+-2E_F=2(\varepsilon-E_F). \label{diff}
\end{equation}
Hence $\bar q$ is positive below $\varepsilon$, zero at $\varepsilon$ and negative above it.

Since $dF_i/dE_F=q_i$, we have $dw_i/dE_F=-q_iw_i/k_BT$. The quotient rule then gives
\begin{equation}
\frac{d\bar q}{dE_F}
=-\frac{\sum_iq_i^2w_i}{k_BT\,Z}+\frac{\left(\sum_iq_iw_i\right)^2}{k_BT\,Z^2}
=-\frac{\overline{q^2}-\bar q^2}{k_BT}\le0 .
\end{equation}

Write the left side of Eq.~(\ref{neutral}) as $R(E_F)=\rho(E_F)+N_H\bar q(E_F)$, with $\rho=p-n+N$. Raising $E_F$ increases $n$ and decreases $p$, for Fermi--Dirac as well as Boltzmann occupation. Thus $\rho$ falls strictly, $R$ falls strictly, and $R$ has at most one zero. By definition $\rho(E_0)=0$.

Suppose $E_0<\varepsilon$. Then
\begin{equation}
R(E_0)=N_H\bar q(E_0)>0,\qquad R(\varepsilon)=\rho(\varepsilon)<0 .
\end{equation}
The zero of $R$ lies strictly between $E_0$ and $\varepsilon$. If $E_0>\varepsilon$, both inequalities reverse and the conclusion is the same. If $E_0=\varepsilon$, then $R(E_0)=0$. This completes the proof.

Full neutrality solutions for 200 randomly chosen model hosts, with both signs of $U$ and of $N$, also kept the Fermi level between $E_0$ and $\varepsilon$.

Because $n$ rises with $E_F$, hydrogen adds electrons if $\varepsilon>E_0$ and removes them if $\varepsilon<E_0$. Three cases follow for $E_0$ in the gap.
\begin{itemize}
\item If $\varepsilon$ lies in the gap, n-type material with $E_0>\varepsilon$ loses electrons and p-type material with $E_0<\varepsilon$ loses holes. This is the behaviour of silicon.
\item If $\varepsilon$ lies above the CBM, $E_F$ rises from every starting point in the gap, apart from the narrow range below the CBM where the wide two-electron state, a second negative state outside the statement, can form. This is the behaviour of ZnO.
\item If $\varepsilon$ lies below the VBM, $E_F$ falls from every starting point in the gap, and hydrogen acts as an acceptor.
\end{itemize}

\section{Large doses and the threshold}

\subsection{More hydrogen than dopants}

In host A the law $n=N-N_H$ ends as $N_H$ approaches $N$. For $N_H>N$ the Fermi level is deep in the gap, where $n$ and $p$ are negligible. Compact neutral hydrogen lies $-U/2=0.30$ eV above the crossing of the charged lines, nearly $12k_BT$, and the bound-electron state lies $E_g-E_b-\varepsilon=0.76$ eV above it, so both can be dropped. With two states left, Eq.~(\ref{diff}) gives
\begin{equation}
\bar q=\frac{e^{-F_+/k_BT}-e^{-F_-/k_BT}}{e^{-F_+/k_BT}+e^{-F_-/k_BT}}
=\tanh\frac{F_--F_+}{2k_BT}=\tanh\frac{\varepsilon-E_F}{k_BT}.
\end{equation}
Setting $N+N_H\bar q=0$ and inverting,
\begin{equation}
E_F=\varepsilon+k_BT\,\mathrm{artanh}\frac{N}{N_H}.
\end{equation}
For $N_H=2N$ this is $1.20+0.02585\times0.549=1.214$ eV, and for p-type doping of the same size it is 1.186 eV. Both agree with the full solutions. Excess hydrogen makes host A nearly insulating from either side.

In host B the same dose acts differently. In n-type material, $n$ rises to $2.87\times10^{-8}$ \AA$^{-3}$. In p-type material, hydrogen first cancels the acceptors and then supplies electrons: Eq.~(\ref{quad}) with negative $N$ gives $n=0.96\times10^{-8}$ \AA$^{-3}$ and the material has become n-type.

\subsection{Where the sign changes}

The statement compares $\varepsilon$ with $E_0$, not with the CBM. To show the difference, $\varepsilon$ was varied at fixed $U=-0.6$ eV in the n-type host, with $E_0=1.844$ eV and $N_H=0.5N$:
\begin{center}
\begin{tabular}{lccccc}
$\varepsilon(+/-)$ (eV) & 1.6 & 1.8 & 1.9 & 2.0 & 2.2\\
$n/N$ & 0.50 & 0.59 & 1.46 & 1.48 & 1.48
\end{tabular}
\end{center}
The sign changes between 1.8 and 1.9 eV, on either side of $E_0$ and still below the CBM at 2.0 eV. A level above the CBM therefore fixes the donor sign at every Fermi level in the gap below the crossing with the wide two-electron state, but at a given doping a somewhat lower level is enough. The sign does not fix the size of the effect. If $U$ is positive and large enough to put $\varepsilon(+/0)$ well below the Fermi level, most hydrogen is compact and neutral, and few electrons are added.

The value at 1.9 eV can be traced. Equation~(\ref{n}) with $n=1.46N$ gives $E_F=1.8541$ eV. By Eq.~(\ref{diff}), the ratio of H$^-$ to H$^+$ is $e^{-2(1.9-1.8541)/0.02585}\approx0.029$, and the ratio of bound-electron centres to H$^+$ is $n/n_1\approx0.034$. Hence $\bar q\approx(1-0.029)/(1+0.029+0.034)\approx0.913$ and $n/N\approx1+0.5\times0.913\approx1.46$. For the two highest levels H$^-$ is negligible and the bound electrons alone set the shortfall.

\section{What this means for ZnO}

With $\varepsilon(+/-)$ above the CBM, isolated interstitial hydrogen in ZnO enters the neutrality condition with a positive sign throughout the gap, except possibly within about half a donor binding energy of the CBM, where the wide two-electron state can form. It adds electrons to n-type ZnO and compensates acceptors in p-type ZnO. Just below the CBM, part of it can be neutral, with its electron bound in the wide orbit, as long as screening by other electrons is weak.

The conclusion depends on the distance between $\varepsilon$ and the CBM, so both must be calculated reliably. An electronic-structure method that places the CBM too low relative to $\varepsilon$ can make a level inside the gap appear to lie above it, and so turn a compensating centre into an apparent donor.

The conclusion also has an upper limit. If doping raises $E_0$ above the CBM and beyond $\varepsilon$, the statement predicts that the mean hydrogen charge turns negative. In host B this happens 0.40 eV inside the conduction band. A parabolic band filled to $E=0.40$ eV holds $n\approx(2mE)^{3/2}/(3\pi^2)$, or $1.9\times10^{20}$ cm$^{-3}$. The mean electron spacing $n^{-1/3}$ is then about 17 \AA, roughly the radius of the wide orbit, so that orbit, derived for an isolated centre without screening, cannot be used there. It is lost well before: the Mott criterion $n^{1/3}a\approx0.26$ gives $3\times10^{18}$ cm$^{-3}$, and at 300 K the linearly screened attraction stops binding near $10^{19}$ cm$^{-3}$. If it is left out and the compact levels are kept unchanged, hydrogen passes from H$^+$ to H$^-$ at $\varepsilon$ and removes electrons above it. At such densities the fixed levels, parabolic bands and isolated centres all need checking first.

Donor action does not imply high solubility. In equilibrium with a reservoir at fixed $\mu_H$, the dilute H$^+$ density is proportional to $e^{-F_+/k_BT}$, and $F_+$ rises one for one with $E_F$, from 0.50 eV at the VBM to 2.50 eV at the CBM in both model hosts. The more n-type the material, the less H$^+$ it takes up, although in host B the hydrogen it does take up still donates electrons. In such equilibrium, solubility determines $N_H$; whatever sets $N_H$, the position of $\varepsilon(+/-)$ relative to the Fermi level determines the sign with which $N_H$ counts for isolated hydrogen with one positive and one negative state. Unequal degeneracies move the change of sign by $\tfrac12k_BT\ln(g_+/g_-)$, which is 9 meV at 300 K for a factor of two. The remaining values for all doping cases are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
temperature = 300 K; kT = 0.02585 eV
gap = 2.0 eV; dielectric constant = 10
electron, hole masses = 0.3, 0.6 electron masses
doping density = 1.0e-08 1/angstrom^3
same doping density = 1.0e+16 1/cm^3
effective densities Nc, Nv = 4.123e-06, 1.166e-05 1/angstrom^3
donor binding: formula 0.04082, grid 0.04082 eV
donor orbit radius = 17.64 angstrom
n_1 for bound donor electrons = 4.251e-07 1/angstrom^3
host A: A_plus, A_zero, A_minus = 0.5, 2.0, 2.9 eV
  eps(+/0), eps(0/-), eps(+/-) = 1.50, 0.90, 1.20 eV
  U = -0.60 eV
  H+ energy at VBM, CBM = 0.50, 2.50 eV
  H- energy at VBM, CBM = 2.90, 0.90 eV
host B: A_plus, A_zero, A_minus = 0.5, 3.2, 5.3 eV
  eps(+/0), eps(0/-), eps(+/-) = 2.70, 2.10, 2.40 eV
  U = -0.60 eV
  H+ energy at VBM, CBM = 0.50, 2.50 eV
  H- energy at VBM, CBM = 5.30, 3.30 eV
host A: scanned crossing = 1.2001 eV
host B: share of gap with H+ lowest (compact states) = 100 percent
neutral window for U = +0.4 eV: 0.400 eV
Fermi level without H: n-type 1.8443, p-type 0.1825 eV
Cases: Fermi level in eV; mean H charge in e; n, p in 1/angstrom^3
A n-type H/doping=0.5: EF=1.8264 q=-1.0000 n=5.000e-09 p=2.423e-36
A n-type H/doping=2.0: EF=1.2142 q=-0.5000 n=2.597e-19 p=4.668e-26
A p-type H/doping=0.5: EF=0.2005 q=+1.0000 n=2.424e-36 p=5.000e-09
A p-type H/doping=2.0: EF=1.1858 q=+0.5000 n=8.655e-20 p=1.400e-25
B n-type H/doping=0.5: EF=1.8545 q=+0.9662 n=1.483e-08 p=8.162e-37
B n-type H/doping=2.0: EF=1.8717 q=+0.9366 n=2.873e-08 p=4.208e-37
B p-type H/doping=0.5: EF=0.2005 q=+1.0000 n=2.424e-36 p=5.000e-09
B p-type H/doping=2.0: EF=1.8432 q=+0.9780 n=9.560e-09 p=1.267e-36
host A, n-type, H/doping=0.5: n = 5.000e+15 1/cm^3
host B, n-type, H/doping=0.5: n = 1.483e+16 1/cm^3
Threshold scan, n-type, H/doping=0.5, U=-0.6 eV:
  eps(+/-) = 1.6 eV: n/doping = 0.5000
  eps(+/-) = 1.8 eV: n/doping = 0.5865
  eps(+/-) = 1.9 eV: n/doping = 1.4569
  eps(+/-) = 2.0 eV: n/doping = 1.4831
  eps(+/-) = 2.2 eV: n/doping = 1.4831
random hosts tested for Fermi-level direction: 200
\end{verbatim}
